# The Hall Factor of Nondegenerate Electrons Limited by Alloy Disorder: verification in Python

```python
# Result under test: the weak-field Hall factor r = <tau^2>/<tau>^2 equals
# 3*pi/8 for nondegenerate electrons in an isotropic parabolic band whose
# only scattering is by uncorrelated short-range alloy disorder.
# Symbols: tau = momentum relaxation time, tau0 = tau at energy kT,
# omega = e*B/m = cyclotron frequency, b = omega*tau0,
# Hall coefficient R_H = -r/(n*e), n = free-electron density.
# Material parameters are rough typical values for Al0.3Ga0.7As.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

hbar, kB, e, me, eps0 = sc.hbar, sc.k, sc.e, sc.m_e, sc.epsilon_0
R_EXACT = 3 * np.pi / 8

# ---------- input of the worked example (SI inside the program) ----------
T = 77.0
mass_ratio = 0.088
m = mass_ratio * me
x_al = 0.30
delta_U = 1.0 * e
lattice = 0.565e-9
cell = lattice**3 / 4            # volume per cation site
n = 1e20                         # 1e14 cm^-3
B = 0.020
alpha_np = 0.5 / e               # nonparabolicity, E(1+alpha E)=hbar^2k^2/2m
E_LO = 0.036 * e
eps_static, eps_high = 12.1, 10.2
def_pot, c_long = 7.0 * e, 1.4e11
valley_gap, valley_dos_ratio = 0.10 * e, 50.0
kT = kB * T


def dos_per_spin(E):
    return m**1.5 * np.sqrt(E) / (np.sqrt(2) * np.pi**2 * hbar**3)


strength = x_al * (1 - x_al) * delta_U**2 * cell


def alloy_rate(E):
    return 2 * np.pi / hbar * strength * dos_per_spin(E)


# ---------- test: disorder average by enumerating every occupation ----------
rng = np.random.default_rng(4)
sites = 8
positions = rng.integers(0, 5, (sites, 3)) + 0.1 * np.arange(sites)[:, None]
for q in rng.normal(size=(4, 3)):
    phases = np.exp(1j * positions @ q)
    mean_square = 0.0
    for occ in itertools.product((0, 1), repeat=sites):
        occ = np.array(occ)
        prob = x_al**occ.sum() * (1 - x_al)**(sites - occ.sum())
        mean_square += prob * abs(np.sum((occ - x_al) * phases))**2
    assert abs(mean_square / sites - x_al * (1 - x_al)) < 1e-12

# ---------- test: density of states by counting plane waves in a box ----------
box = 1e-7
for radius in (25, 50):
    i2 = np.arange(-radius, radius + 1)**2
    norm2 = i2[:, None, None] + i2[None, :, None] + i2[None, None, :]
    counted = np.count_nonzero(norm2 <= radius**2)
    E_top = (hbar * 2 * np.pi * radius / box)**2 / (2 * m)
    predicted = quad(lambda s: box**3 * E_top * dos_per_spin(s * E_top), 0, 1)[0]
    # lattice-point counting has a surface error well below one percent here
    assert abs(counted / predicted - 1) < 0.01


# ---------- direct solution of the linear Boltzmann equation ----------
def boltzmann_hall(omega, tau_of_speed):
    """Units e = m = kT = 1, unit electric field along x, B along z.
    Returns Hall factor, drift mobility and transverse current."""
    cos_t, w_t = np.polynomial.legendre.leggauss(4)
    n_phi = 8
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    deriv = np.zeros((n_phi, n_phi))
    for i in range(n_phi):
        for j in range(n_phi):
            if i != j:
                deriv[i, j] = 0.5 * (-1)**(i - j) / np.tan((phi[i] - phi[j]) / 2)
    rotate = np.kron(np.eye(4), deriv)
    w_dir = np.kron(w_t, np.full(n_phi, 2 * np.pi / n_phi))
    sin_t = np.sqrt(1 - cos_t**2)
    nx, ny = np.kron(sin_t, np.cos(phi)), np.kron(sin_t, np.sin(phi))
    size = len(w_dir)
    # gain from all directions minus loss, equal probability per solid angle
    collide = np.tile(w_dir / (4 * np.pi), (size, 1)) - np.eye(size)
    node, weight = np.polynomial.legendre.leggauss(80)
    speeds, w_speed = 5 * (node + 1), 5 * weight
    density = jx = jy = 0.0
    for v, wv in zip(speeds, w_speed):
        f0 = np.exp(-v * v / 2)
        matrix = omega * rotate - collide / tau_of_speed(v)
        g = np.linalg.lstsq(matrix, -v * nx, rcond=1e-10)[0] * f0
        density += wv * v**2 * f0 * w_dir.sum()
        jx -= wv * v**3 * np.sum(w_dir * nx * g)
        jy -= wv * v**3 * np.sum(w_dir * ny * g)
    return density * jy / (omega * (jx**2 + jy**2)), jx / density, jy


# alloy scattering: constant mean free path (set to 1), so tau0 = 1/sqrt(2)
tau0_unit = 1 / np.sqrt(2)
r_direct, mob_direct, jy_direct = boltzmann_hall(1e-3, lambda v: 1 / v)
assert abs(r_direct - R_EXACT) < 1e-5
assert abs(mob_direct / tau0_unit - 4 / (3 * np.sqrt(np.pi))) < 1e-5
assert jy_direct > 0             # gives a negative Hall coefficient
r_constant = boltzmann_hall(1e-3, lambda v: 1.0)[0]
assert abs(r_constant - 1) < 1e-6


# ---------- Hall factor at finite field from energy averages ----------
def hall_at_field(b):
    def integral(f):
        breaks = [b] if b < 10 else None
        return quad(f, 0, 10, points=breaks, epsabs=1e-13,
                    epsrel=1e-12, limit=300)[0]
    norm = integral(lambda u: 2 * u**4 * np.exp(-u * u))
    s1 = integral(lambda u: 2 * u**5 / (u * u + b * b) * np.exp(-u * u)) / norm
    s2 = integral(lambda u: 2 * u**4 / (u * u + b * b) * np.exp(-u * u)) / norm
    return s2 / (s1**2 + b**2 * s2**2)


r_half_direct = boltzmann_hall(0.5 / tau0_unit, lambda v: 1 / v)[0]
assert abs(r_half_direct - hall_at_field(0.5)) < 1e-5
b_small = 0.005
slope = (1 - hall_at_field(b_small) / R_EXACT) / b_small**2
# the next term of the slope is of order b^2*log(b), below 0.001 here
assert abs(slope - (np.pi / 4 - 2 * np.sqrt(np.pi) * b_small)) < 0.002
r_strong = hall_at_field(50.0)
assert abs(r_strong - 1) < 0.01


# ---------- general energy average, used to size neglected effects ----------
def hall_average(rate, alpha=0.0, eta=None):
    """Returns the Hall factor and the drift mobility in m^2/Vs."""
    h = 9 / 40000
    u = (np.arange(40000) + 0.5) * h
    x = u * u
    E = x * kT
    if eta is None:
        slope_f = np.exp(-x)
    else:
        f = 1 / (np.exp(x - eta) + 1)
        slope_f = f * (1 - f)
    w = (x * (1 + alpha * E))**1.5 * slope_f * 2 * u
    w /= w.sum()
    mob = e / (m * (1 + 2 * alpha * E) * rate(E))
    mean = np.sum(w * mob)
    return np.sum(w * mob**2) / mean**2, mean


tau0 = 1 / alloy_rate(kT)
v_th = np.sqrt(2 * kT / m)
k_th = m * v_th / hbar
path = v_th * tau0
mean_tau = 4 * tau0 / (3 * np.sqrt(np.pi))
mean_tau2 = 2 * tau0**2 / 3
mobility = e * mean_tau / m
r_alloy, mobility_num = hall_average(alloy_rate)
assert abs(r_alloy - R_EXACT) < 1e-6
assert abs(mobility_num / mobility - 1) < 1e-6
assert abs(mean_tau2 / mean_tau**2 - r_direct) < 1e-5
assert abs(hall_average(alloy_rate, eta=30.0)[0] - 1) < 0.002

# degeneracy
Nc = 2 * (m * kT / (2 * np.pi * hbar**2))**1.5


def filling(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda u: 2 * u * u / (np.exp(u * u - eta) + 1), 0, 9)[0]


eta_n = brentq(lambda y: filling(y) - n / Nc, -20, 5)
r_degenerate = hall_average(alloy_rate, eta=eta_n)[0]

# nonparabolic band, with Bloch-overlap changes left out
r_nonparabolic = hall_average(
    lambda E: alloy_rate(E * (1 + alpha_np * E)) * (1 + 2 * alpha_np * E),
    alpha=alpha_np)[0]

# finite size of the scattering cell, taken as a sphere of equal volume
cell_radius = (3 * cell / (4 * np.pi))**(1 / 3)
c_node, c_weight = np.polynomial.legendre.leggauss(20)
qR = k_th * cell_radius * np.sqrt(2 * (1 - c_node))
form = 3 * (np.sin(qR) - qR * np.cos(qR)) / qR**3
size_change = 1 - np.sum(c_weight * (1 - c_node) * form**2) / 2
born = m * delta_U * cell_radius**2 / hbar**2

# polar optical phonons: total out-scattering taken as relaxation rate
w_LO = E_LO / hbar
frohlich = (e**2 / (4 * np.pi * eps0 * hbar) * (1 / eps_high - 1 / eps_static)
            * np.sqrt(m / (2 * E_LO)))


def phonon_rate(E, temp=T):
    occ = 1 / np.expm1(E_LO / (kB * temp))
    y = np.sqrt(E / E_LO)
    emit = np.arccosh(np.maximum(y, 1.0))
    return 2 * frohlich * w_LO * (occ * np.arcsinh(y) + (occ + 1) * emit) / y


# ionized impurities, Brooks-Herring, electron density equal to ion density
def impurity_rate(E, ions):
    eps = eps_static * eps0
    screen2 = eps * kT / (e**2 * ions)
    g2 = 8 * m * E * screen2 / hbar**2
    return (ions * e**4 / (16 * np.sqrt(2) * np.pi * eps**2 * np.sqrt(m))
            * E**-1.5 * (np.log1p(g2) - g2 / (1 + g2)))


r_ph, mob_ph = hall_average(lambda E: alloy_rate(E) + phonon_rate(E))
r_i14, mob_i14 = hall_average(lambda E: alloy_rate(E) + impurity_rate(E, 1e20))
r_i15, mob_i15 = hall_average(lambda E: alloy_rate(E) + impurity_rate(E, 1e21))
r_all, mob_all = hall_average(
    lambda E: alloy_rate(E) + phonon_rate(E) + impurity_rate(E, 1e20))
acoustic_ratio = def_pot**2 * kT / c_long / strength
kT300 = kB * 300
ratio300 = phonon_rate(kT300, 300.0) / alloy_rate(kT300)
satellite = valley_dos_ratio * np.exp(-valley_gap / kT)
omega = e * B / m
b = omega * tau0
hall_coeff = -R_EXACT / (n * e)

print(f"Hall factor 3 pi/8: {R_EXACT:.6f}")
print(f"Hall factor, direct Boltzmann solution: {r_direct:.6f}")
print(f"Hall factor, constant tau, direct: {r_constant:.6f}")
print(f"Hall factor at b=0.5, direct: {r_half_direct:.5f}")
print(f"Hall factor at b=50: {r_strong:.5f}")
print(f"Input temperature: {T:.0f} K; kT: {kT/e*1e3:.3f} meV")
print(f"Input mass: {mass_ratio:.3f} electron masses")
print(f"Input Al fraction: {x_al:.2f}; delta U: {delta_U/e:.2f} eV")
print(f"Input lattice constant: {lattice*1e9:.3f} nm")
print(f"Cation cell volume: {cell*1e27:.5f} nm^3")
print(f"Input electron density: {n*1e-6:.2e} cm^-3")
print(f"Input magnetic field: {B*1e3:.1f} mT")
print(f"Density of states per spin at kT: {dos_per_spin(kT)*e*1e-6:.4e} /(eV cm^3)")
print(f"Alloy rate at kT: {alloy_rate(kT):.4e} 1/s")
print(f"tau0: {tau0*1e12:.4f} ps")
print(f"Mean tau: {mean_tau*1e12:.4f} ps")
print(f"Mean tau squared: {mean_tau2*1e24:.4f} ps^2")
print(f"Speed at kT: {v_th*1e2:.4e} cm/s")
print(f"Mean free path: {path*1e9:.1f} nm")
print(f"Drift mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"Hall mobility: {R_EXACT*mobility*1e4:.0f} cm2/Vs")
print(f"Hall coefficient: {hall_coeff*1e6:.4e} cm^3/C")
print(f"Apparent density 1/(e|R_H|): {n/R_EXACT*1e-6:.4e} cm^-3")
print(f"b = omega tau0: {b:.5f}; drift mobility times B: {mobility*B:.5f}")
print(f"Hall factor at this B: {hall_at_field(b):.5f}")
print(f"Landau spacing / kT: {hbar*omega/kT:.5f}")
print(f"n / effective density of states: {n/Nc:.5f}")
print(f"Hall factor with Fermi statistics: {r_degenerate:.5f}")
print(f"Input nonparabolicity: {alpha_np*e:.2f} 1/eV")
print(f"Hall factor with nonparabolic band: {r_nonparabolic:.5f}")
print(f"Relative rate loss from finite cell size: {size_change:.2e}")
print(f"Born parameter m dU R^2/hbar^2: {born:.4f}")
print(f"Wave number times mean free path at kT: {k_th*path:.1f}")
print(f"Input satellite gap: {valley_gap/e:.2f} eV; DOS ratio: {valley_dos_ratio:.0f}")
print(f"Satellite-valley population ratio: {satellite:.2e}")
print(f"Input deformation potential: {def_pot/e:.1f} eV; c_l: {c_long/1e9:.0f} GPa")
print(f"Acoustic / alloy rate: {acoustic_ratio:.4f}")
print(f"Input optical phonon energy: {E_LO/e*1e3:.1f} meV")
print(f"Input static, high-frequency permittivity: {eps_static:.1f}, {eps_high:.1f}")
print(f"Polar phonon / alloy rate at kT, 77 K: {phonon_rate(kT)/alloy_rate(kT):.4f}")
print(f"Polar phonon / alloy rate at kT, 300 K: {ratio300:.3f}")
print(f"Alloy + polar phonon: r {r_ph:.4f}, mobility {mob_ph*1e4:.0f} cm2/Vs")
print(f"Impurity / alloy rate at kT, 1e14 cm^-3: {impurity_rate(kT,1e20)/alloy_rate(kT):.4f}")
print(f"Alloy + 1e14 cm^-3 ions: r {r_i14:.4f}, mobility {mob_i14*1e4:.0f} cm2/Vs")
print(f"Alloy + 1e15 cm^-3 ions: r {r_i15:.4f}, mobility {mob_i15*1e4:.0f} cm2/Vs")
print(f"Alloy + phonon + 1e14 ions: r {r_all:.4f}, mobility {mob_all*1e4:.0f} cm2/Vs")
print("tests ok")
```

Running it gives:

```
Hall factor 3 pi/8: 1.178097
Hall factor, direct Boltzmann solution: 1.178097
Hall factor, constant tau, direct: 1.000000
Hall factor at b=0.5, direct: 1.12056
Hall factor at b=50: 1.00009
Input temperature: 77 K; kT: 6.635 meV
Input mass: 0.088 electron masses
Input Al fraction: 0.30; delta U: 1.00 eV
Input lattice constant: 0.565 nm
Cation cell volume: 0.04509 nm^3
Input electron density: 1.00e+14 cm^-3
Input magnetic field: 20.0 mT
Density of states per spin at kT: 7.2429e+18 /(eV cm^3)
Alloy rate at kT: 6.5468e+11 1/s
tau0: 1.5275 ps
Mean tau: 1.1490 ps
Mean tau squared: 1.5554 ps^2
Speed at kT: 1.6286e+07 cm/s
Mean free path: 248.8 nm
Drift mobility: 22965 cm2/Vs
Hall mobility: 27055 cm2/Vs
Hall coefficient: -7.3531e+04 cm^3/C
Apparent density 1/(e|R_H|): 8.4883e+13 cm^-3
b = omega tau0: 0.06106; drift mobility times B: 0.04593
Hall factor at this B: 1.17539
Landau spacing / kT: 0.00397
n / effective density of states: 0.00117
Hall factor with Fermi statistics: 1.17801
Input nonparabolicity: 0.50 1/eV
Hall factor with nonparabolic band: 1.19591
Relative rate loss from finite cell size: 3.98e-04
Born parameter m dU R^2/hbar^2: 0.0563
Wave number times mean free path at kT: 30.8
Input satellite gap: 0.10 eV; DOS ratio: 50
Satellite-valley population ratio: 1.42e-05
Input deformation potential: 7.0 eV; c_l: 140 GPa
Acoustic / alloy rate: 0.0393
Input optical phonon energy: 36.0 meV
Input static, high-frequency permittivity: 12.1, 10.2
Polar phonon / alloy rate at kT, 77 K: 0.0637
Polar phonon / alloy rate at kT, 300 K: 2.255
Alloy + polar phonon: r 1.1776, mobility 21364 cm2/Vs
Impurity / alloy rate at kT, 1e14 cm^-3: 0.0868
Alloy + 1e14 cm^-3 ions: r 1.0729, mobility 21034 cm2/Vs
Alloy + 1e15 cm^-3 ions: r 1.0245, mobility 16810 cm2/Vs
Alloy + phonon + 1e14 ions: r 1.0939, mobility 19706 cm2/Vs
tests ok
```
